# Why an elementary jog in rocksalt carries half an ion's charge: verification in Python

```python
"""
Result under test: an elementary jog on an edge dislocation in rocksalt,
b = (a/2)[110], line [001], slip plane (1-10), has net charge +q/2 or -q/2,
where q is the formal charge of an ion (q = 2e in MgO, so +e or -e).

Symbols: n = x+y, m = x-y, z are integer site labels in units of a/2;
an ion has charge q(-1)^(n+z), and n and m have equal parity.
The extra half-planes are n = 0 and 1, kept only above the dislocation core.
Lengths in the lattice tests are in units of a/2, charges in units of q.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import erfc


def clean(value):
    """Avoid printing a negative zero."""
    return round(float(value), 4) + 0.0


def window_charge(steps, z_center, sigma, m_center=0.0, distortion=0.0,
                  single_layer=False):
    """Gaussian-window charge of a dislocated crystal.
    steps: list of (z, s); the core height changes by s layers at z."""
    half = int(5.5 * sigma * np.sqrt(2)) + 3
    n = np.arange(-half, half + 1)[:, None, None]
    m = np.arange(-half, half + 1)[None, :, None]
    if single_layer:
        z = np.array([0])[None, None, :]
    else:
        reach = int(5.5 * sigma) + 3
        mid = int(np.floor(z_center))
        z = np.arange(mid - reach, mid + reach + 1)[None, None, :]
    core = np.zeros(z.shape, dtype=int)
    for z_step, size in steps:
        core = core + size * (z >= z_step)
    missing = ((n == 0) | (n == 1)) & (m < core)
    present = ((n + m) % 2 == 0) & ~missing
    # closing displacement: -b/2 to +b/2 around the core, b = 2 units of n
    angle = np.arctan2(m - core + 0.5, n - 0.5) + np.pi / 2
    angle = np.mod(angle, 2 * np.pi)
    x_pos = (n - 0.5 + 2 * (angle / (2 * np.pi) - 0.5)) / np.sqrt(2)
    y_pos = (m - m_center) / np.sqrt(2)
    z_pos = z - z_center
    if distortion:
        near = (x_pos**2 + y_pos**2 + z_pos**2) < 4.0
        shift = distortion * near
        phase = 1.7 * n + 2.9 * m + 4.3 * z
        x_pos = x_pos + shift * np.sin(phase)
        y_pos = y_pos + shift * np.sin(2.3 * phase + 1)
        z_pos = z_pos + shift * np.sin(3.1 * phase + 2)
    weight = np.exp(-(x_pos**2 + y_pos**2 + z_pos**2) / (2 * sigma**2))
    sign = 1 - 2 * ((n + z) % 2)
    return float(np.sum(weight * sign * present))


def wide_limit(*args, **kwargs):
    """Remove the leading 1/sigma^2 error using two window widths."""
    narrow = window_charge(*args, sigma=4.0, **kwargs)
    wide = window_charge(*args, sigma=8.0, **kwargs)
    return (4 * wide - narrow) / 3, narrow, wide


# --- Jogged dislocation, ion by ion
tol = 0.01   # remaining finite-window error of order 1/sigma^4
straight = wide_limit([], 0.25)[0]
jog_cation, q_narrow, q_wide = wide_limit([(0, 1)], -0.5)
jog_anion = wide_limit([(1, 1)], 0.5)[0]
distorted = wide_limit([(0, 1)], -0.5, distortion=0.15)[0]
assert abs(straight) < tol
assert abs(jog_cation + 0.5) < tol
assert abs(jog_anion - 0.5) < tol
assert abs(distorted + 0.5) < tol

# far ends of removed segments: 81 ions (odd) and 80 ions (even)
end_odd = wide_limit([(0, 1), (81, -1)], 80.5)[0]
end_even = wide_limit([(0, 1), (80, -1)], 79.5)[0]
assert abs(end_odd + 0.5) < tol
assert abs(end_even - 0.5) < tol

# jogs two layers high, with rows ending level or one ion apart
double_level = wide_limit([(0, 2)], -0.5, m_center=0.5)[0]
double_offset = wide_limit([(0, 1), (1, 1)], 0.0, m_center=0.5)[0]
assert abs(double_level) < tol
assert abs(double_offset + 1) < tol

# core charge of one (001) layer before and after climb by one step
layer_low = wide_limit([], 0.0, m_center=-0.5, single_layer=True)[0]
layer_high = wide_limit([(-5, 1)], 0.0, m_center=0.5, single_layer=True)[0]
assert abs(layer_low - 0.5) < tol
assert abs(layer_high + 0.5) < tol

# --- Far potential of a half-row that begins with a cation
k = np.arange(200001)
row_sign = 1.0 - 2.0 * (k % 2)
row_sign[-1] *= 0.5          # average of the last two partial sums
far = 60.0
potential_charges = []
for theta in (0.5, np.pi / 2, 2.5):
    dist = np.sqrt(far**2 - 2 * far * (k + 0.5) * np.cos(theta)
                   + (k + 0.5)**2)
    potential_charges.append(far * np.sum(row_sign / dist))
assert np.max(np.abs(np.array(potential_charges) - 0.5)) < 1e-3

# --- Row with covalent sharing: cation core +2e, anion core 0, two spins
half_split, hopping = 3.0, 2.5   # model energies in eV


def shared_row(sites, end_shift=0.0, extra_electron=False):
    """Left-end charge, right-end charge and mid-row cation charge, in e."""
    index = np.arange(sites)
    cation = index % 2 == 0
    energy = np.where(cation, half_split, -half_split)
    energy[0] -= end_shift
    ham = np.diag(energy) - hopping * (np.eye(sites, k=1)
                                       + np.eye(sites, k=-1))
    _, orbitals = np.linalg.eigh(ham)
    pairs = sites // 2           # one filled orbital per anion
    electrons = 2 * np.sum(orbitals[:, :pairs]**2, axis=1)
    if extra_electron:
        electrons = electrons + orbitals[:, pairs]**2
    charge = 2.0 * cation - electrons
    left = 0.5 * erfc((index - (sites - 1) / 2) / 10.0)
    middle = 2 * (sites // 4)
    return np.sum(charge * left), np.sum(charge * (1 - left)), charge[middle]


odd_left, odd_right, partial = shared_row(121)
even_left, even_right, _ = shared_row(120)
shifted_left = shared_row(121, end_shift=2.0)[0]
trapped_left = shared_row(121, end_shift=2.0, extra_electron=True)[0]
assert partial < 1.9             # sharing is substantial
for value, target in ((odd_left, 1), (odd_right, 1), (even_left, 1),
                      (even_right, -1), (shifted_left, 1),
                      (trapped_left, 0)):
    assert abs(value - target) < 1e-4

# --- MgO example, rough typical values
e, kB, eps0 = const.e, const.k, const.epsilon_0
a = 0.42e-9
eps_r = 10.0
temperature = 1500.0
impurity = 10e-6                 # trivalent fraction of cation sites
shear, poisson = 100e9, 0.2
relax_fraction = 0.2             # vacancy relaxation volume / (a^3/4)
breakdown = 10e8                 # V/m
distance = 1e-9
burgers = a / np.sqrt(2)
jog_height = a / (2 * np.sqrt(2))
jog_e = abs(jog_anion) * 2       # computed fraction times formal charge 2
jog_charge = round(jog_e) * e
thermal = kB * temperature
coulomb = jog_charge / (4 * np.pi * eps0 * eps_r)
volt = coulomb / distance
field = coulomb / distance**2
attraction = 2 * e * volt
capture = 2 * e * coulomb / thermal
capture_high_eps = capture / 1.25
break_radius = np.sqrt(coulomb / breakdown)

site_density = 4 / a**3
density = site_density * np.array([impurity, impurity / 2])
valence = np.array([1.0, -2.0])
debye = np.sqrt(eps0 * eps_r * thermal
                / (e**2 * np.sum(density * valence**2)))
screened = brentq(lambda r: capture * np.exp(-r / debye) - r,
                  1e-11, capture)
# screened potential against Poisson's equation with Boltzmann densities
r0, h = 5e-9, 1e-3 * debye
small = 1e-4 * thermal / e


def r_phi(r):
    return small * r0 * np.exp(-(r - r0) / debye)


curvature = (r_phi(r0 + h) - 2 * r_phi(r0) + r_phi(r0 - h)) / h**2 / r0
rho = np.sum(density * valence * e * np.exp(-valence * e * small / thermal))
assert abs(-eps0 * eps_r * curvature / rho - 1) < 1e-3

# largest elastic attraction of the vacancy to the straight edge line
pressure = (shear * burgers * (1 + poisson)
            / (3 * np.pi * (1 - poisson) * distance))


def edge_displacement(x, y):
    r2 = x * x + y * y
    ux = np.arctan2(y, x) + x * y / (2 * (1 - poisson) * r2)
    uy = -((1 - 2 * poisson) * np.log(r2 / distance**2)
           + (x * x - y * y) / r2) / (4 * (1 - poisson))
    return burgers / (2 * np.pi) * np.array([ux, uy])


h = 1e-4 * distance
dilatation = ((edge_displacement(h, distance)[0]
               - edge_displacement(-h, distance)[0])
              + (edge_displacement(0, distance + h)[1]
                 - edge_displacement(0, distance - h)[1])) / (2 * h)
bulk = 2 * shear * (1 + poisson) / (3 * (1 - 2 * poisson))
assert abs(-bulk * dilatation / pressure - 1) < 1e-5
elastic = pressure * relax_fraction * a**3 / 4

print("LATTICE TESTS (charges in units of formal charge q)")
print("straight dislocation, net charge:", clean(straight), "q")
print("jog, missing row starts with cation:", clean(jog_cation), "q")
print("  same, window width 4 (a/2):", clean(q_narrow), "q")
print("  same, window width 8 (a/2):", clean(q_wide), "q")
print("jog, missing row starts with anion:", clean(jog_anion), "q")
print("cation-start jog after local distortion:", clean(distorted), "q")
print("far end of 81-ion missing segment:", clean(end_odd), "q")
print("far end of 80-ion missing segment:", clean(end_even), "q")
print("double jog, rows end level:", clean(double_level), "q")
print("double jog, rows end one ion apart:", clean(double_offset), "q")
print("core charge of z=0 layer, lower core:", clean(layer_low), "q")
print("core charge of z=0 layer, core one step up:", clean(layer_high), "q")
print("half-row charge from far potential, three directions:",
      [clean(v) for v in potential_charges], "q")
print("COVALENT ROW (formal charge 2e)")
print(f"half site-energy splitting: {half_split:.1f} eV")
print(f"hopping energy: {hopping:.1f} eV")
print(f"partial charge of a mid-row cation: {partial:.3f} e")
print("odd row, left and right ends:", clean(odd_left),
      clean(odd_right), "e")
print("even row, left and right ends:", clean(even_left),
      clean(even_right), "e")
print("left end, end-site energy lowered by 2 eV:", clean(shifted_left), "e")
print("left end after trapping one electron:", clean(trapped_left), "e")
print("MgO EXAMPLE (rough typical inputs)")
print(f"lattice parameter: {a*1e9:.2f} nm")
print(f"relative permittivity: {eps_r:.0f}")
print(f"temperature: {temperature:.0f} K")
print(f"trivalent impurity: {impurity*1e6:.0f} ppm of cation sites")
print(f"Burgers vector length: {burgers*1e9:.3f} nm")
print(f"jog height: {jog_height*1e9:.3f} nm")
print(f"jog charge magnitude: {jog_charge/e:.0f} e = {jog_charge:.3e} C")
print(f"thermal energy kT: {thermal/e:.3f} eV")
print(f"potential at 1 nm: {volt:.3f} V")
print(f"field at 1 nm: {field/1e8:.2f} MV/cm")
print(f"+e jog and -2e vacancy at 1 nm, attraction: {attraction/e:.3f} eV")
print(f"distance where attraction equals kT: {capture*1e9:.2f} nm")
print("NEGLECTED EFFECTS")
print(f"Debye length: {debye*1e9:.2f} nm")
print(f"kT distance with Debye screening: {screened*1e9:.2f} nm")
print(f"kT distance, permittivity 25% higher: {capture_high_eps*1e9:.2f} nm")
print(f"shear modulus: {shear/1e9:.0f} GPa; Poisson ratio: {poisson:.1f}")
print(f"vacancy relaxation volume / ion-pair volume: {relax_fraction:.1f}")
print(f"largest elastic attraction at 1 nm: {elastic/e:.3f} eV")
print(f"elastic / Coulomb attraction at 1 nm: {elastic/attraction:.2f}")
print(f"rough breakdown field: {breakdown/1e8:.0f} MV/cm")
print(f"jog field exceeds it inside: {break_radius*1e9:.2f} nm")
print("tests ok")
```

Running it gives:

```
LATTICE TESTS (charges in units of formal charge q)
straight dislocation, net charge: 0.0 q
jog, missing row starts with cation: -0.5 q
  same, window width 4 (a/2): -0.5039 q
  same, window width 8 (a/2): -0.501 q
jog, missing row starts with anion: 0.5 q
cation-start jog after local distortion: -0.4991 q
far end of 81-ion missing segment: -0.5 q
far end of 80-ion missing segment: 0.5 q
double jog, rows end level: 0.0 q
double jog, rows end one ion apart: -1.0 q
core charge of z=0 layer, lower core: 0.5 q
core charge of z=0 layer, core one step up: -0.5 q
half-row charge from far potential, three directions: [0.5, 0.5, 0.5] q
COVALENT ROW (formal charge 2e)
half site-energy splitting: 3.0 eV
hopping energy: 2.5 eV
partial charge of a mid-row cation: 1.698 e
odd row, left and right ends: 1.0 1.0 e
even row, left and right ends: 1.0 -1.0 e
left end, end-site energy lowered by 2 eV: 1.0 e
left end after trapping one electron: 0.0 e
MgO EXAMPLE (rough typical inputs)
lattice parameter: 0.42 nm
relative permittivity: 10
temperature: 1500 K
trivalent impurity: 10 ppm of cation sites
Burgers vector length: 0.297 nm
jog height: 0.148 nm
jog charge magnitude: 1 e = 1.602e-19 C
thermal energy kT: 0.129 eV
potential at 1 nm: 0.144 V
field at 1 nm: 1.44 MV/cm
+e jog and -2e vacancy at 1 nm, attraction: 0.288 eV
distance where attraction equals kT: 2.23 nm
NEGLECTED EFFECTS
Debye length: 6.64 nm
kT distance with Debye screening: 1.72 nm
kT distance, permittivity 25% higher: 1.78 nm
shear modulus: 100 GPa; Poisson ratio: 0.2
vacancy relaxation volume / ion-pair volume: 0.2
largest elastic attraction at 1 nm: 0.109 eV
elastic / Coulomb attraction at 1 nm: 0.38
rough breakdown field: 10 MV/cm
jog field exceeds it inside: 0.38 nm
tests ok
```
